# Solving the skyrmion profile and measuring the circular-wall radius error

## Definitions and conventions

A film of thickness \(t\) is magnetized along \(+\hat z\), except in one axially symmetric Néel skyrmion. The unit magnetization is
\[
\mathbf m=\sin\theta(r)\,\hat r+\cos\theta(r)\,\hat z,\qquad \theta(0)=\pi,\quad \theta(\infty)=0 .
\]
It is uniform through the thickness. The radius \(R\) is where \(\theta=\pi/2\), so \(m_z=0\) there. The energy density is
\[
A|\nabla\mathbf m|^2+K(1-m_z^2)+D\,[m_z\nabla\!\cdot\mathbf m-(\mathbf m\cdot\nabla)m_z],
\]
with exchange stiffness \(A\), chiral exchange constant \(D\) (Dzyaloshinskii–Moriya interaction, DMI), and effective anisotropy \(K\). The local shape anisotropy of the film has already been subtracted from \(K\).

The radial derivative of \(\mathbf m\) has squared length \(\theta'^2\). The azimuthal one is \(\sin\theta\,\hat\varphi/r\), because \(\hat r\) turns. The divergence is \(\theta'\cos\theta+\sin\theta/r\), and \((\mathbf m\cdot\nabla)m_z=-\theta'\sin^2\theta\). The DMI bracket is therefore \(\theta'+\sin\theta\cos\theta/r\). Since \(\theta\) falls outwards, \(\theta'<0\), and positive \(D\) lowers the energy of this wall.

Measure length in \(\Delta=\sqrt{A/K}\), with \(\rho=r/\Delta\), and set \(d=D/\sqrt{AK}\). From here to the end of the large-radius section, \(R\) and the wall width \(w\) in formulas are in units of \(\Delta\); numerical values are in nm. Then
\[
\varepsilon=\frac{E}{2\pi At}=\int_0^\infty\!\Big[\rho(\theta'^2+\sin^2\theta)+\frac{\sin^2\theta}{\rho}+d(\rho\theta'+\sin\theta\cos\theta)\Big]d\rho .
\]
The example has \(A=15\) pJ/m, \(K=0.6\) MJ/m³ and \(D=3\) mJ/m². Hence \(\Delta=5\) nm, \(\sqrt{AK}=3\) mJ/m² and \(d=1\).

## The naive scheme: bend a straight wall

The circular-wall ansatz is
\[
\theta=2\arctan q,\qquad q=\frac{\sinh(R/w)}{\sinh(\rho/w)} .
\]
It meets both boundary conditions and has radius \(R\). If \(R\gg w\), then near the wall \(q\simeq e^{-x/w}\) with \(x=\rho-R\), so
\[
\sin\theta\simeq\operatorname{sech}\frac xw,\quad \cos\theta\simeq\tanh\frac xw,\quad \theta'\simeq-\frac1w\operatorname{sech}\frac xw .
\]
Extend the integrals over all \(x\), which drops terms exponentially small in \(R/w\). Put \(\rho=R+x\); odd integrands vanish. Using \(\int\operatorname{sech}^2(x/w)\,dx=2w\) and \(\int\operatorname{sech}(x/w)\,dx=\pi w\), the radial exchange gives \(2R/w\), the anisotropy \(2wR\), and the DMI \(-\pi dR\). For the azimuthal exchange, expand \(1/(R+x)=1/R-x/R^2+x^2/R^3-\dots\):
\[
\int\frac{\sin^2\theta}{\rho}d\rho=\frac{2w}{R}+\frac{\pi^2w^3}{6R^3}+\dots
\]
The closed-form scheme drops the cubic term and minimizes
\[
\varepsilon_0=2\Big(\frac Rw+\frac wR\Big)+2wR-\pi dR .
\]
The derivative in \(w\), divided by \(2R\), gives \(1/R^2=1/w^2-1\). The derivative in \(R\) gives
\[
\frac2w-\frac{2w}{R^2}+2w-\pi d=0 .
\]
Inserting the first condition turns \(2w/R^2\) into \(2/w-2w\), which leaves \(4w=\pi d\). With \(\delta=\pi d/4\),
\[
w=\delta,\qquad R=\frac{\delta}{\sqrt{1-\delta^2}} .
\]
This is a minimum: \(\partial_R^2\varepsilon_0=4w/R^3>0\), and the determinant of second derivatives is \(16/(R^2w^2)-16/R^4=16/R^2>0\), again by the first condition.

The radius diverges at \(\delta=1\), that is at \(D_c=4\sqrt{AK}/\pi\). There the energy of a straight wall per unit length, proportional to \(4-\pi d=4(1-\delta)\), reaches zero. This treatment of an isolated skyrmion is confined to \(0<D<D_c\).

Here \(D_c=3.820\) mJ/m² and \(\delta=0.7854\), so
\[
w=0.7854\times5=3.927\ \text{nm},\qquad
R=\frac{3.927}{\sqrt{1-0.6169}}=6.344\ \text{nm}.
\]
The result contradicts its own premise: \(R/w=1.62\) is not large. A cruder version fixes \(w=1\). Then \(\varepsilon_0=4(1-\delta)R+2/R\), which gives \(R=1/\sqrt{2(1-\delta)}\), or 7.632 nm. Two versions of one idea differ by 1.3 nm, and neither carries an error estimate.

A better use of the ansatz keeps the profile but integrates its complete energy numerically before minimizing over \(R\) and \(w\). This gives \(R=7.022\) nm and \(w=4.166\) nm. Its energy is an upper bound on the minimum energy, but its radius is not a bound of any kind. To judge the radius, the shape must be set free.

## The equation for the free profile

Call the integrand of \(\varepsilon\) \(L\). Then
\[
\frac{d}{d\rho}\frac{\partial L}{\partial\theta'}=2(\rho\theta')'+d,\qquad
\frac{\partial L}{\partial\theta}=2\Big(\rho+\frac1\rho\Big)\sin\theta\cos\theta+d\cos2\theta .
\]
Equate them, use \(1-\cos2\theta=2\sin^2\theta\), and divide by two:
\[
(\rho\theta')'-\Big(\rho+\frac1\rho\Big)\sin\theta\cos\theta+d\sin^2\theta=0 .
\]

The obvious method is to march outwards from the centre. Set \(\psi=\pi-\theta=a\rho+b\rho^3+\dots\). The equation becomes
\[
\psi''+\frac{\psi'}\rho-\Big(1+\frac1{\rho^2}\Big)\sin\psi\cos\psi-\frac{d\sin^2\psi}{\rho}=0 .
\]
With \(\sin\psi\cos\psi=\psi-\tfrac23\psi^3+\dots\), the terms in \(1/\rho\) cancel. Those in \(\rho\) give \(8b+\tfrac23a^3-a-da^2=0\), so
\[
b=\frac{da^2+a-\tfrac23a^3}{8}.
\]
The slope \(a\) stays free and must be chosen so that \(\theta\to0\) far away. There the equation linearizes to
\[
\theta''+\frac{\theta'}{\rho}-\Big(1+\frac1{\rho^2}\Big)\theta=0,
\]
with solutions \(K_1(\rho)\), which decays, and \(I_1(\rho)\), which grows as \(e^\rho/\sqrt\rho\). Any error in \(a\) excites \(I_1\), so a single march with a rounded slope eventually leaves the wanted solution. The cure is to impose both ends at once.

## Newton iteration on a grid

Take \(\rho_i=ih\) and \(\rho_\pm=\rho_i\pm h/2\). Approximating the flux \(\rho\theta'\) at the half-points gives
\[
F_i=\frac{\rho_+(\theta_{i+1}-\theta_i)-\rho_-(\theta_i-\theta_{i-1})}{h^2}
-\Big(\rho_i+\frac1{\rho_i}\Big)\sin\theta_i\cos\theta_i+d\sin^2\theta_i=0 .
\]
The end values are \(\theta=\pi\) at the centre and \(\theta=0\) at an outer edge, here 90 nm, where the decaying tail is negligible. Each equation contains three neighbouring angles, so the Jacobian is tridiagonal:
\[
\frac{\partial F_i}{\partial\theta_{i\pm1}}=\frac{\rho_\pm}{h^2},\qquad
\frac{\partial F_i}{\partial\theta_i}=-\frac{\rho_++\rho_-}{h^2}-\Big(\rho_i+\frac1{\rho_i}\Big)\cos2\theta_i+d\sin2\theta_i .
\]
The algorithm is:

1. Minimize the complete ansatz energy over \(R\) and \(w\), and use that profile as the start.
2. Solve \(J\,\delta\theta=-F\), add \(\delta\theta\), and repeat until the largest update is below \(10^{-7}\) rad.
3. Interpolate the profile and find where \(\theta=\pi/2\).
4. Repeat with half the step and remove the leading grid error.

On the finest grid the largest updates were \(6.0\times10^{-3}\), \(2.3\times10^{-4}\) and \(4.3\times10^{-8}\) rad. Steps of 0.100, 0.050 and 0.025 nm gave radii of 7.010441, 7.010414 and 7.010407 nm. Successive differences have the ratio 4.003, as an error \(ch^2\) requires. Eliminating \(c\) between the last two grids gives
\[
R=\frac{4R_{h/2}-R_h}{3}=\frac{4(7.010407)-7.010414}{3}=7.0104\ \text{nm}.
\]
These digits measure numerical accuracy, not how well the model describes a film.

Marching outwards remains useful as an independent check if \(a\) is found by bisection. Of the trial slopes 0.3 and 20, one makes \(\psi\) pass \(\pi\) and the other makes it turn back. Halving the interval between these fates gives \(a=0.9200\) and a radius that agrees with the grid value to \(10^{-6}\) nm. This works because the radius is reached before the growing error matters.

A second test uses scaling. Replace \(\theta(\rho)\) by \(\theta(\rho/\lambda)\). The exchange energy is unchanged, the DMI energy scales as \(\lambda\), and the anisotropy energy as \(\lambda^2\). A stationary profile has zero derivative at \(\lambda=1\), hence \(E_D+2E_K=0\). For \(t=1\) nm the energies are 2.9339 eV (exchange), −2.6411 eV (DMI) and 1.3205 eV (anisotropy). The identity holds to \(4\times10^{-6}\) eV. The total is 1.613 eV above the uniform film, so in this model the skyrmion is not the ground state.

## Where the radius error comes from

Relative to the solved radius, the closed form errs by
\[
\frac{6.344-7.010}{7.010}=-9.5\,\% .
\]
The complete-energy ansatz shares its profile family with the closed form and its energy with the grid solution, so it splits the error into two parts:
\[
\underbrace{6.344-7.022}_{\text{approximate integrals}}+\underbrace{7.022-7.010}_{\text{restricted shape}}
=-0.678+0.012=-0.666\ \text{nm}.
\]
In this example the profile family is good and the closed-form energy is poor. The fixed-width formula errs by +8.9 %.

In units of \(\Delta\) the problem contains \(d\) alone, so the relative errors depend on \(D/D_c\) alone. With \(A\) and \(K\) held fixed:

| \(D\) (mJ/m²) | solved \(R\) (nm) | closed \(R\) (nm) | closed error | complete-energy error |
|---|---|---|---|---|
| 2.0 | 2.17 | 3.07 | +41.3 % | −0.6 % |
| 2.5 | 3.95 | 4.33 | +9.5 % | +0.2 % |
| 3.0 | 7.01 | 6.34 | −9.5 % | +0.2 % |
| 3.4 | 11.62 | 9.77 | −16.0 % | −0.6 % |
| 3.7 | 21.56 | 19.50 | −9.6 % | −1.0 % |

The closed error changes sign between 2.5 and 3.0 mJ/m². Good agreement near that crossing would be a cancellation, not evidence that the approximation is sound.

The large negative error at 3.7 mJ/m² can be traced. The dropped term \(\pi^2w^3/(6R^3)\) falls with \(R\) and so pushes outwards with force \(\pi^2w^3/(2R^4)\). At fixed \(w\) the stiffness is \(4w/R^3\), so the first-order shift is
\[
\delta R=\frac{\pi^2w^3/(2R^4)}{4w/R^3}=\frac{\pi^2w^2}{8R}.
\]
With \(w=(3.7/3.820)\times5=4.84\) nm and \(R=19.50\) nm this is 1.5 nm. The complete-energy radius is \(21.56\times(1-0.0098)=21.35\) nm, which exceeds the closed value by 1.85 nm, so the one term supplies most of the gap. At 3.0 mJ/m² the same estimate gives 3.0 nm against an actual 0.68 nm: with \(R/w=1.62\) the expansion is no longer usable.

## The error that survives at large radius

The shift just found vanishes relative to \(R\) as \(R\to\infty\). Another error does not, because curvature changes the wall's shape. Let \(\theta_0\) be the straight wall with \(w=1\), write \(s=\operatorname{sech}x\), so \(\sin\theta_0=s\) and \(\theta_0'=-s\), and try \(\theta=\theta_0+\phi(x)/R\). Expanding \(\rho=R+x\),
\[
\varepsilon=R\!\int(\theta'^2+\sin^2\theta+d\theta')\,dx
+\int[x(\theta'^2+\sin^2\theta+d\theta')+d\sin\theta\cos\theta]\,dx
+\frac1R\int\sin^2\theta\,dx+\dots
\]
The first integral gives \(4(1-\delta)R\) plus \(R^{-1}\int[\phi'^2+(1-2s^2)\phi^2]dx\), since \(\theta_0\) is stationary and \(\cos2\theta_0=1-2s^2\). The third gives \(2/R\).

The second vanishes for \(\theta_0\) by parity. Its part linear in \(\phi\) is
\[
\frac1R\int[x(2\theta_0'\phi'+\sin2\theta_0\,\phi+d\phi')+d\cos2\theta_0\,\phi]\,dx .
\]
Integrate the \(\phi'\) terms by parts and use \(2\theta_0''=\sin2\theta_0\), which cancels the terms in \(x\). What remains is
\[
\frac1R\int(-2\theta_0'-2ds^2)\phi\,dx=-\frac2R\int g\phi\,dx,\qquad g=ds^2-s .
\]
Minimizing over \(\phi\) gives \(-\phi''+(1-2s^2)\phi=g\) and lowers the coefficient of \(1/R\) from 2 to \(a_\infty=2-\int g\phi\,dx\). The operator annihilates \(s\), so a solution needs \(\int gs\,dx=d\pi/2-2=0\). This holds at \(d=4/\pi\), the limit considered. A multiple of \(s\) may be added to \(\phi\) at no cost to set \(\phi(0)=0\), which keeps \(R\) at \(\theta=\pi/2\).

Put \(\phi=su\). The equation becomes \((s^2u')'=-sg\), so \(s^2u'=-G\) with
\[
G=\int_0^x sg\,dx'=\frac2\pi\big[\operatorname{sech}x\tanh x+\arctan(\sinh x)\big]-\tanh x ,
\]
which vanishes at both ends. Then \(\int g\phi\,dx=\int G'u\,dx=-\int Gu'\,dx=\int G^2/s^2\,dx\), and
\[
a_\infty=2-\int_{-\infty}^{\infty}G^2\cosh^2x\,dx=1.921 .
\]
Minimizing \(4(1-\delta)R+a_\infty/R\) gives \(4(1-\delta)R^2\to a_\infty\). The closed form gives \(4\delta^2/(1+\delta)\to2\). Its limiting error is therefore \(\sqrt{2/1.921}-1=+2.0\,\%\). Solved profiles at \(1-\delta=0.005\) and 0.0025, extrapolated linearly to zero, give 1.919 for the coefficient, close to 1.921 and clearly different from 2.

The ansatz misses this response because \(g\) is even in \(x\), whereas changing the wall width changes \(\theta_0\) by an odd function. Complete integration does not help, so its error also tends to +2.0 %. Since the closed error is −9.6 % at 3.7 mJ/m², it must cross zero again before \(D_c\).

## What the numbers mean for a film

The parameters lie in the rough regime of ultrathin ferromagnets on heavy metals, considered for skyrmion memory. A \(D\) of 3 mJ/m² is towards the strong end of that regime. Interfacial DMI averaged over the film falls roughly as \(1/t\), so such a value is harder to reach at the thickness of 1 nm used for the energies here than in a thinner film. The parameter set is an illustration, not data for a particular film. Real films are not uniform, and the table shows the consequence: lowering \(D\) from 3.0 to 2.5 mJ/m² at fixed \(A\) and \(K\) shrinks the solved radius by 44 %. Pinning by such variations is outside the model.

The meaning of \(K\) matters still more. Take a rough saturation magnetization \(M_s=0.6\) MA/m, for which \(\mu_0M_s^2/2=0.226\) MJ/m³. If the quoted 0.6 MJ/m³ were the bare uniaxial constant, the effective value would be 0.374 MJ/m³ and \(D/D_c\) would be 0.995. In the local model used here, the solved radius would then be 63.3 nm instead of 7.0 nm. The closed form gives about 63.4 nm there, close to its second zero crossing.

The subtraction of shape anisotropy is itself local. For in-plane wavenumber \(k\), magnetic charges at heights \(z,z'\) interact through \(e^{-k|z-z'|}/(2k)\). Integrating over the film multiplies the surface-charge energy \(\tfrac12\mu_0M_s^2t|m_{z,k}|^2\) by \(f=(1-e^{-kt})/(kt)\), and volume charges add \(\tfrac12\mu_0M_s^2t(1-f)|\hat k\cdot\mathbf m_k|^2\). The local treatment sets \(f=1\). Restoring \(f\) in the complete-energy ansatz at \(t=1\) nm and \(D=3.0\) mJ/m² enlarges the radius by 0.38 nm, about 5 %. At fixed \(K\) this energy term is proportional to \(M_s^2\). Co and CoFeB films of this thickness often have \(M_s\) of 1 MA/m or more, where the term is about three times larger or more. The correction grows as the wall energy falls towards zero. At 3.4 mJ/m² it is about 12 %, and at 3.7 mJ/m² the ansatz energy has no minimum at radii up to 140 nm: the stray field favours further expansion. The same happens in the bare-\(K\) example above. The 63.3 nm found there and the last row of the table are therefore results of the local model, not predictions for a film with this \(M_s\) and \(t\).

At 300 K, \(k_BT=25.9\) meV. Treating the radius as a harmonic coordinate, with \(w\) relaxed at each \(R\), gives an rms breathing of 1.3 nm, twice the closed form's error. That is a large excursion for a harmonic estimate, so it is a size and not a precise prediction. Atomic discreteness matters far less for the equilibrium profile: for a spacing \(c=0.25\) nm, replacing \(\theta'^2\) by \(2[1-\cos(c\theta')]/c^2\) changes the exchange density by a fraction \((c\theta')^2/12\), at most 0.04 % here.

Collapse is different, because the skyrmion then shrinks to atomic size. In the continuum, the profile \(\theta=2\arctan(\lambda/\rho)\) has exchange energy \(8\pi At=2.35\) eV for any \(\lambda\). Its slow tail, \(\sin^2\theta\simeq4\lambda^2/\rho^2\), would make the anisotropy energy diverge logarithmically in an infinite film. If the tail is cut off smoothly at \(\rho\) of order 1, the anisotropy energy scales as \(\lambda^2\ln(1/\lambda)\) and the DMI energy as \(\lambda\) for small \(\lambda\). Both then vanish as the skyrmion shrinks, and the exchange energy tends to \(8\pi At\). The gap from the solved state is 0.74 eV, or 29 \(k_BT\). It sets a scale for stability but is not an atomistic barrier or a lifetime.

For a radius at the level of this model, the complete-energy ansatz is adequate over the scanned range, where its error reaches at most about 1.1 %. The closed form serves for orientation when an error of some 10 to 20 % is acceptable and \(D/D_c\) lies between about 0.65 and 1; at \(D/D_c=0.52\) it is already 41 % too large. The grid solution is needed when the ansatz is to be judged, or when the profile must be known more closely than the ansatz gives it, which in the main example is to about 0.3 degrees. These rules compare methods within the local model. For a real film near \(D_c\), or with larger \(M_s\) or \(t\) than assumed here, the nonlocal dipolar energy must be included before any of these radii is used.

## Table of computed values

```
A = 15.0 pJ/m, K = 0.60 MJ/m3, D = 3.00 mJ/m2
wall length Delta = 5.0000 nm, reduced DMI d = 1.00000
critical Dc = 3.8197 mJ/m2, delta = D/Dc = 0.78540
Newton largest updates (rad), finest grid: 6.0e-03, 2.3e-04, 4.3e-08
grid step 0.100 nm: radius = 7.010441 nm
grid step 0.050 nm: radius = 7.010414 nm
grid step 0.025 nm: radius = 7.010407 nm
ratio of successive radius differences = 4.0033
extrapolated radius = 7.010405 nm
shooting radius = 7.010405 nm
central slope a = 0.919995 rad per Delta
1/|slope| at R: solution 3.8617 nm, closed ansatz 3.6284 nm
energy unit 2 pi A t = 0.58825 eV, t = 1.0 nm
exchange energy = 2.9339 eV
DMI energy = -2.6411 eV
anisotropy energy = 1.3205 eV
total energy = 1.61336 eV
scaling identity residual = -4.1e-06 eV
closed ansatz: R = 6.3442 nm, w = 3.9270 nm
closed ansatz radius error = -0.6662 nm = -9.503 %
full-energy ansatz: R = 7.0220 nm, w = 4.1661 nm
part from approximate integrals = -0.6778 nm
part from restricted shape = +0.0116 nm
full-energy ansatz energy excess = 0.2312 meV
fixed-width wall: R = 7.6320 nm, error = +8.87 %
largest angle gap, closed ansatz to solution = 10.43 degrees
scan: D (mJ/m2), R solved (nm), R closed (nm), error (%), full-energy error (%)
  2.0  2.1746  3.0729  +41.311  -0.632
  2.5  3.9536  4.3283  +9.478  +0.226
  3.0  7.0104  6.3442  -9.503  +0.165
  3.4  11.6246  9.7658  -15.990  -0.639
  3.7  21.5628  19.4980  -9.576  -0.982
large-radius coefficient: integral 1.92097, solutions 1.91942
limiting radius error for D to Dc = +2.036 %
Ms = 0.60 MA/m, mu0 Ms^2/2 = 0.2262 MJ/m3
radius shift from nonlocal dipolar energy = +0.3773 nm
T = 300 K, kT = 25.85 meV
rms thermal breathing of radius (harmonic) = 1.325 nm
zero-radius continuum energy 8 pi A t = 2.3530 eV
gap to that energy = 0.7396 eV = 28.6 kT
lattice 0.25 nm: largest exchange error = 0.0356 %
if K were bare: K reduced = 0.3738 MJ/m3, D/Dc = 0.99505
radius in that case = 63.33 nm
```
